# Bisection for the Fermi Energy in Semiconductors with Negative-U Defects: test program

```python
"""
Result under test: at fixed temperature the net charge density
    rho(E) = p - n + sum_d N_d <q>_d        (in elementary charges)
is strictly decreasing in the Fermi energy E, even for defects with negative
correlation energy U, so bisection finds the single neutral point.
E: Fermi energy above the valence edge (eV); n, p: carrier densities (cm^-3);
N_d: defect density (cm^-3); q: charge of a defect state; kT in eV.
A defect state has weight g exp(-(energy + q E)/kT), g its degeneracy.
A host is (valence edge, conduction edge, Nv, Nc, kT).
A defect is (density, charges, energies, degeneracies).
"""
import itertools
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e


def make_defect(density, charges, levels, degeneracies):
    """Charges fall by one from state to state; levels are the transitions."""
    energies = np.concatenate(([0.0], np.cumsum(levels)))
    return (density, np.array(charges, float), energies,
            np.array(degeneracies, float))


def fractions(defect, fermi, kT):
    _, charges, energies, degeneracies = defect
    log_weight = np.log(degeneracies) - (energies + charges * fermi) / kT
    weight = np.exp(log_weight - log_weight.max())
    return weight / weight.sum()


def mean_charge(defect, fermi, kT):
    return float(fractions(defect, fermi, kT) @ defect[1])


def charge_variance(defect, fermi, kT):
    f = fractions(defect, fermi, kT)
    return float(f @ (defect[1] - f @ defect[1]) ** 2)


def carriers(host, fermi):
    valence, conduction, Nv, Nc, kT = host
    return (Nc * math.exp((fermi - conduction) / kT),
            Nv * math.exp((valence - fermi) / kT))


def net_charge(host, defects, fermi):
    n, p = carriers(host, fermi)
    total = p - n
    for d in defects:
        total += d[0] * mean_charge(d, fermi, host[4])
    return total


def charge_slope(host, defects, fermi):
    n, p = carriers(host, fermi)
    kT = host[4]
    return -(n + p + sum(d[0] * charge_variance(d, fermi, kT)
                         for d in defects)) / kT


def bracket(host, defects):
    valence, conduction, Nv, Nc, kT = host
    ni = math.sqrt(Nc * Nv) * math.exp(-(conduction - valence) / (2 * kT))
    intrinsic = (valence + conduction) / 2 + kT / 2 * math.log(Nv / Nc)
    positive = sum(d[0] * max(d[1].max(), 0.0) for d in defects)
    negative = sum(d[0] * max(-d[1].min(), 0.0) for d in defects)
    return (intrinsic - kT * math.asinh(negative / (2 * ni)),
            intrinsic + kT * math.asinh(positive / (2 * ni)))


def bisect_neutrality(host, defects, tolerance=1e-10):
    low, high = bracket(host, defects)
    history = []
    while high - low > tolerance:
        middle = (low + high) / 2
        rho = net_charge(host, defects, middle)
        history.append((middle, rho))
        if rho > 0:
            low = middle
        else:
            high = middle
    return (low + high) / 2, history


MIDPOINT = 0.87          # eV, mean of the two levels of the model defect
U_NEG = -0.24            # eV
GAP_300 = 1.12           # eV, rough silicon value
GAP_DRIFT = 2.7e-4       # eV/K, rough silicon value


def example(temperature=300.0, donors=1e17, U=U_NEG, level_error=0.0):
    kT = KB * temperature
    growth = (temperature / 300.0) ** 1.5
    conduction = GAP_300 - GAP_DRIFT * (temperature - 300.0)
    host = (0.0, conduction, 2.7e19 * growth, 2.8e19 * growth, kT)
    mid = MIDPOINT + level_error
    donor = make_defect(donors, [1, 0], [conduction - 0.045], [1, 2])
    divacancy = make_defect(2e16, [1, 0, -1, -2], [0.20, 0.70, 0.89],
                            [2, 1, 2, 1])
    pair_defect = make_defect(1e17, [1, 0, -1], [mid - U / 2, mid + U / 2],
                              [1, 2, 1])
    return host, [donor, divacancy, pair_defect]


host, defects = example()
kT = host[4]
donor, divacancy, pair_defect = defects
rng = np.random.default_rng(7)

# Weights from explicit occupations of one orbital with two spin states
for fermi in (0.80, 0.86, 0.88, 0.95):
    weights, charges = [], []
    for up, down in itertools.product((0, 1), repeat=2):
        number = up + down
        energy = (MIDPOINT - U_NEG / 2) * number + U_NEG * up * down
        weights.append(math.exp(-(energy - number * fermi) / kT))
        charges.append(1 - number)
    counted = np.dot(weights, charges) / sum(weights)
    assert abs(counted - mean_charge(pair_defect, fermi, kT)) < 1e-10

# Slope of the mean charge for random spectra, with one extra neutral state
step = 1e-5
negative_cases = 0
slope_error = 0.0
for _ in range(300):
    q = np.array([2, 1, 0, -1, -2, 0], float)
    energies = -0.5 * q + rng.uniform(-0.1, 0.1, 6)
    trial = (1.0, q, energies, rng.integers(1, 5, 6).astype(float))
    fermi = rng.uniform(0.4, 0.6)
    numeric = (mean_charge(trial, fermi + step, kT)
               - mean_charge(trial, fermi - step, kT)) / (2 * step)
    formula = -charge_variance(trial, fermi, kT) / kT
    slope_error = max(slope_error, abs(numeric - formula))
    assert numeric < 0
    negative_cases += energies[1] + energies[3] - 2 * energies[2] < 0
assert slope_error < 1e-3 and negative_cases > 50

# Slope at the midpoint of the two levels for either sign of U
midpoint_slopes = {}
for U in (U_NEG, 0.0, -U_NEG):
    trial = example(U=U)[1][2]
    numeric = (mean_charge(trial, MIDPOINT + step, kT)
               - mean_charge(trial, MIDPOINT - step, kT)) / (2 * step)
    formula = -1 / (kT * (1 + math.exp(U / (2 * kT))))
    assert abs(numeric - formula) < 1e-4
    midpoint_slopes[U] = numeric


# Carriers with full Fermi-Dirac statistics in a parabolic band
def fermi_integral(eta):
    value = quad(lambda t: 2 * t * t * expit(eta - t * t), 0, 8,
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    return 2 / math.sqrt(math.pi) * value


for eta in (-5.0, 0.0, 3.0):
    numeric = (fermi_integral(eta + 1e-3) - fermi_integral(eta - 1e-3)) / 2e-3
    formula = 2 / math.sqrt(math.pi) * quad(
        lambda t: 2 * t * t * expit(eta - t * t) * expit(t * t - eta),
        0, 8, epsabs=0, epsrel=1e-10, limit=200)[0]
    assert abs(numeric / formula - 1) < 1e-5 and numeric > 0

# Dilute defects whose densities are set by fixed reservoirs
kT_hot = KB * 1200.0
q_hot = np.array([1.0, 0.0, -1.0])
formation = np.array([0.8, 2.0, 2.4])


def reservoir_densities(fermi):
    return 5e22 * np.array([1, 2, 1]) * np.exp(
        -(formation + q_hot * fermi) / kT_hot)


numeric = (q_hot @ reservoir_densities(0.8 + step)
           - q_hot @ reservoir_densities(0.8 - step)) / (2 * step)
formula = -(q_hot ** 2 @ reservoir_densities(0.8)) / kT_hot
assert abs(numeric / formula - 1) < 1e-5


# A mean-field level can fold back, unlike the thermal ensemble
def mean_field_solutions(U):
    m = np.linspace(0.001, 0.999, 2000)
    mismatch = U * (m - 0.5) + kT * np.log(m / (1 - m))
    return int(np.sum(mismatch[1:] * mismatch[:-1] < 0))


assert mean_field_solutions(-4 * kT * 0.95) == 1
assert mean_field_solutions(-4 * kT * 1.05) == 3
folded = mean_field_solutions(U_NEG)
assert folded == 3

# The bracket encloses the root for random defect mixtures
for _ in range(200):
    mixture = []
    for _ in range(3):
        top = int(rng.integers(-1, 3))
        mixture.append(make_defect(10 ** rng.uniform(12, 18),
                                   [top, top - 1, top - 2],
                                   rng.uniform(0, 1.12, 2), [1, 2, 1]))
    low, high = bracket(host, mixture)
    slack = 1e-9 * sum(d[0] for d in mixture)
    assert net_charge(host, mixture, low) >= -slack
    assert net_charge(host, mixture, high) <= slack

# Worked example
low, high = bracket(host, defects)
tolerance = 1e-10
fermi, history = bisect_neutrality(host, defects, tolerance)
assert len(history) == math.ceil(math.log2((high - low) / tolerance))
grid = np.linspace(-0.1, 1.2, 1301)
scan = np.array([net_charge(host, defects, e) for e in grid])
assert np.all(np.diff(scan) < 0)
neutral = np.array([fractions(pair_defect, e, kT)[1] for e in grid])
peak = int(neutral.argmax())
assert abs(grid[peak] - MIDPOINT) < 0.002
assert neutral[peak] > 10 * max(neutral[0], neutral[-1])

# Exact root count of the equivalent polynomial in x = exp((E - ref)/kT)
x = sp.symbols("x")


def polynomial(ascending):
    return sp.Poly([sp.Rational(float(c)) for c in ascending[::-1]], x,
                   domain=sp.QQ)


n_ref, p_ref = carriers(host, MIDPOINT)
partition, weighted = [], []
for density, charges, energies, degeneracies in defects:
    w = degeneracies * np.exp(-(energies + charges * MIDPOINT) / kT)
    partition.append(polynomial(w))
    weighted.append(polynomial(density * charges * w))
neutrality = polynomial(np.array([p_ref, 0.0, -n_ref]))
for z in partition:
    neutrality = neutrality * z
for i, numerator in enumerate(weighted):
    term = numerator * sp.Poly(x, x, domain=sp.QQ)
    for j, z in enumerate(partition):
        if j != i:
            term = term * z
    neutrality = neutrality + term
positive_roots = int(neutrality.count_roots(0, None))
x_root = math.exp((fermi - MIDPOINT) / kT)
near_root = int(neutrality.count_roots(sp.Rational(x_root * (1 - 1e-7)),
                                       sp.Rational(x_root * (1 + 1e-7))))
assert positive_roots == 1 and near_root == 1

# Response to doping, against a twin with U of the opposite sign
doping_table = []
for density in (3e16, 6e16, 1e17, 1.3e17):
    negative_U = bisect_neutrality(*example(donors=density))[0]
    positive_U = bisect_neutrality(*example(donors=density, U=-U_NEG))[0]
    doping_table.append((density, negative_U, positive_U))
spread_negative = doping_table[-1][1] - doping_table[0][1]
spread_positive = doping_table[-1][2] - doping_table[0][2]
assert 0 < spread_negative < spread_positive

# Loss of the sign by rounding in a compensated wide-gap model
wide_host = (0.0, 3.0, 1e19, 1e19, kT)
wide_defects = [make_defect(1e17, [1, 0], [2.95], [1, 2]),
                make_defect(1e17, [0, -1], [0.05], [2, 1])]
wide_grid = np.linspace(0, 3, 3001)
zeros = [e for e in wide_grid if net_charge(wide_host, wide_defects, e) == 0]
wide_answer = bisect_neutrality(wide_host, wide_defects)[0]
mp.mp.dps = 50


def precise_wide_charge(e):
    e, t = mp.mpf(e), mp.mpf(kT)
    acceptor_gap = mp.mpf("0.05") - e
    donor_gap = e - mp.mpf("2.95")
    return (mp.mpf(10) ** 19 * (mp.exp(-e / t) - mp.exp((e - 3) / t))
            + mp.mpf(10) ** 17 * (1 / (1 + 2 * mp.exp(donor_gap / t))
                                  - 1 / (1 + 2 * mp.exp(acceptor_gap / t))))


assert zeros[-1] - zeros[0] > 0.5 and abs(wide_answer - 1.5) > 0.3
assert precise_wide_charge("1.499") > 0 > precise_wide_charge("1.501")

# Sizes of neglected effects
n, p = carriers(host, fermi)
slope = charge_slope(host, defects, fermi)
numeric = (net_charge(host, defects, fermi + step)
           - net_charge(host, defects, fermi - step)) / (2 * step)
assert abs(numeric / slope - 1) < 1e-5
eta = (fermi - host[1]) / kT
degeneracy_change = fermi_integral(eta) / math.exp(eta) - 1
degeneracy_shift = -n * degeneracy_change / abs(slope)

permittivity = 11.7 * const.epsilon_0
screening = math.sqrt(permittivity / (const.e * abs(slope) * 1e6))
coulomb = const.e / (8 * math.pi * permittivity * screening)
shifted_host = (host[0] + coulomb, host[1] - coulomb) + host[2:]
shifted_defects = [(d[0], d[1], d[2] - d[1] ** 2 * coulomb, d[3])
                   for d in defects]
coulomb_shift = bisect_neutrality(shifted_host, shifted_defects)[0] - fermi
spacing = (sum(d[0] for d in defects) * 1e6) ** (-1 / 3)

hot_fermi = bisect_neutrality(*example(temperature=350.0))[0]
level_shift = bisect_neutrality(*example(level_error=0.02))[0] - fermi


def surface_bending(sheet):
    """Band bending (V) from the first integral of Poisson's equation."""
    target = const.e * sheet ** 2 / (2 * permittivity)

    def excess(v):
        return quad(lambda u: 1e6 * net_charge(host, defects, fermi - u),
                    0, v)[0] - target
    return brentq(excess, 0.0, 0.5)


sheet = 1e15             # m^-2, rough charge of a passivated surface
small = surface_bending(sheet / 100)
linear_small = const.e * sheet / 100 * screening / permittivity
assert abs(small / linear_small - 1) < 0.02
bending = surface_bending(sheet)

power, area, absorption, lifetime = 1e-3, 1e-13, 100.0, 1e-9
photon = const.h * const.c / 1550e-9
light_carriers = absorption * power / (area * photon) * lifetime * 1e-6

print(f"kT at 300 K: {kT:.6f} eV")
print(f"gap: {host[1]:.3f} eV; Nc: {host[3]:.2e}, Nv: {host[2]:.2e} cm^-3")
print(f"donors: {donor[0]:.2e} cm^-3, level {np.diff(donor[2])[0]:.3f} eV")
print(f"divacancies: {divacancy[0]:.2e} cm^-3, levels (eV):",
      np.round(np.diff(divacancy[2]), 3))
print(f"model defects: {pair_defect[0]:.2e} cm^-3, levels (eV):",
      np.round(np.diff(pair_defect[2]), 3))
print(f"U: {U_NEG:.3f} eV; level midpoint: {MIDPOINT:.3f} eV")
for U, value in midpoint_slopes.items():
    print(f"midpoint slope of <q>, U={U:+.2f} eV: {value:.4f} per eV")
print(f"1/kT: {1 / kT:.4f} per eV")
print(f"random spectra with negative U from the first neutral state alone: {negative_cases} of 300")
print(f"largest slope error: {slope_error:.1e} per eV")
print(f"mean-field solutions at midpoint: {folded}; 4kT: {4 * kT:.4f} eV")
print(f"bracket: {low:.6f} to {high:.6f} eV")
for i, (middle, rho) in enumerate(history[:6], 1):
    print(f"halving {i}: E = {middle:.6f} eV, rho = {rho:+.4e} cm^-3")
print(f"halvings: {len(history)} for tolerance {tolerance:.0e} eV")
print(f"Fermi energy: {fermi:.6f} eV")
print(f"below conduction edge: {host[1] - fermi:.6f} eV")
print(f"n: {n:.4e} cm^-3; p: {p:.4e} cm^-3")
for name, d in zip(("donor", "divacancy", "model defect"), defects):
    print(f"{name} fractions, charge {int(d[1][0]):+d} downward:",
          " ".join(f"{f:.5f}" for f in fractions(d, fermi, kT)))
    print(f"  <q> = {mean_charge(d, fermi, kT):+.5f}, variance "
          f"{charge_variance(d, fermi, kT):.5f}, charge "
          f"{d[0] * mean_charge(d, fermi, kT):+.4e} cm^-3")
print(f"net charge at root: {net_charge(host, defects, fermi):+.1e} cm^-3")
print(f"slope of rho: {slope:.4e} cm^-3 per eV")
print(f"peak neutral fraction of model defect: {neutral[peak]:.5f}")
print(f"polynomial degree: {neutrality.degree()}; "
      f"positive roots: {positive_roots}")
for density, negative_U, positive_U in doping_table:
    print(f"donors {density:.1e} cm^-3: E = {negative_U:.4f} eV (U<0), "
          f"{positive_U:.4f} eV (U>0)")
print(f"spread: {1e3 * spread_negative:.1f} meV (U<0), "
      f"{1e3 * spread_positive:.1f} meV (U>0)")
print(f"3 eV gap, computed zeros: {zeros[0]:.3f} to {zeros[-1]:.3f} eV")
print(f"3 eV gap, bisection: {wide_answer:.3f} eV; true root 1.5 eV")
print(f"degeneracy: n changes by {degeneracy_change:.1e} (relative), "
      f"E by {1e3 * degeneracy_shift:.1e} meV")
print(f"screening length: {1e9 * screening:.2f} nm; "
      f"defect spacing: {1e9 * spacing:.2f} nm")
print(f"Coulomb energy: {1e3 * coulomb:.2f} meV; "
      f"E shifts by {1e3 * coulomb_shift:+.2f} meV")
print(f"at 350 K: E = {hot_fermi:.4f} eV, "
      f"shift {1e3 * (hot_fermi - fermi):+.2f} meV")
print(f"model levels up 20 meV: E shifts {1e3 * level_shift:+.2f} meV")
print(f"negative surface charge, size {sheet * 1e-4:.0e} cm^-2: "
      f"bending {1e3 * bending:.1f} meV")
print(f"light: {1e3 * power:.0f} mW, {area * 1e12:.1f} um^2, "
      f"{absorption / 100:.0f} cm^-1, {lifetime * 1e9:.0f} ns, 1550 nm")
print(f"carriers from light: {light_carriers:.2e} cm^-3, "
      f"{light_carriers / n:.2f} times n")
print("ALL CHECKS PASSED")
```

Output:

```
kT at 300 K: 0.025852 eV
gap: 1.120 eV; Nc: 2.80e+19, Nv: 2.70e+19 cm^-3
donors: 1.00e+17 cm^-3, level 1.075 eV
divacancies: 2.00e+16 cm^-3, levels (eV): [0.2  0.7  0.89]
model defects: 1.00e+17 cm^-3, levels (eV): [0.99 0.75]
U: -0.240 eV; level midpoint: 0.870 eV
midpoint slope of <q>, U=-0.24 eV: -38.3124 per eV
midpoint slope of <q>, U=+0.00 eV: -19.3409 per eV
midpoint slope of <q>, U=+0.24 eV: -0.3693 per eV
1/kT: 38.6817 per eV
random spectra with negative U from the first neutral state alone: 157 of 300
largest slope error: 2.5e-05 per eV
mean-field solutions at midpoint: 3; 4kT: 0.1034 eV
bracket: 0.136032 to 0.994713 eV
halving 1: E = 0.565372 eV, rho = +1.9978e+17 cm^-3
halving 2: E = 0.780042 eV, rho = +1.8000e+17 cm^-3
halving 3: E = 0.887378 eV, rho = +1.1993e+16 cm^-3
halving 4: E = 0.941045 eV, rho = -6.3422e+16 cm^-3
halving 5: E = 0.914211 eV, rho = -3.4731e+16 cm^-3
halving 6: E = 0.900794 eV, rho = -1.7331e+16 cm^-3
halvings: 33 for tolerance 1e-10 eV
Fermi energy: 0.892001 eV
below conduction edge: 0.227999 eV
n: 4.1394e+15 cm^-3; p: 2.7952e+04 cm^-3
donor fractions, charge +1 downward: 0.99832 0.00168
  <q> = +0.99832, variance 0.00168, charge +9.9832e+16 cm^-3
divacancy fractions, charge +1 downward: 0.00000 0.00019 0.64913 0.35068
  <q> = -1.35049, variance 0.22803, charge -2.7010e+16 cm^-3
model defect fractions, charge +1 downward: 0.15313 0.00691 0.83996
  <q> = -0.68683, variance 0.52136, charge -6.8683e+16 cm^-3
net charge at root: +1.9e+07 cm^-3
slope of rho: -2.3597e+18 cm^-3 per eV
peak neutral fraction of model defect: 0.00955
polynomial degree: 8; positive roots: 1
donors 3.0e+16 cm^-3: E = 0.8711 eV (U<0), 0.8862 eV (U>0)
donors 6.0e+16 cm^-3: E = 0.8788 eV (U<0), 0.9327 eV (U>0)
donors 1.0e+17 cm^-3: E = 0.8920 eV (U<0), 0.9559 eV (U>0)
donors 1.3e+17 cm^-3: E = 0.9099 eV (U<0), 0.9658 eV (U>0)
spread: 38.8 meV (U<0), 79.6 meV (U>0)
3 eV gap, computed zeros: 1.078 to 1.922 eV
3 eV gap, bisection: 1.077 eV; true root 1.5 eV
degeneracy: n changes by -5.2e-05 (relative), E by 9.2e-05 meV
screening length: 16.55 nm; defect spacing: 16.57 nm
Coulomb energy: 3.72 meV; E shifts by -1.12 meV
at 350 K: E = 0.8866 eV, shift -5.43 meV
model levels up 20 meV: E shifts +16.77 meV
negative surface charge, size 1e+11 cm^-2: bending 22.4 meV
light: 1 mW, 0.1 um^2, 1 cm^-1, 1 ns, 1550 nm
carriers from light: 7.80e+15 cm^-3, 1.89 times n
ALL CHECKS PASSED
```
